**Cubic equation and gap of the half-filled Falicov-Kimball model**

The program treats the local Green function G of the mobile electrons on a Bethe lattice with infinite coordination, in the homogeneous phase, where t⁴G³ − 2ωt²G² + (ω² + t² − U²/4)G − ω = 0. Here t is the scaled hopping, U the interaction, ω the energy from the chemical potential and D the half-bandwidth at U = 0. It asserts that the physical root agrees with direct iteration of the averaged equation, that random trees approach it as the coordination number grows, and that neighbouring f occupations on a dimer decorrelate as the inverse of that number. Bisection gives D = 2t and a critical interaction of 2.0000 t = 1.0000 D. The band-edge formulas are asserted against edges found numerically from the cubic, and the gap at U = 3t is 0.611t. The norm and second moment of the spectral function, its cube-root form at U = 2t and the 3/2-power law of the gap just above are asserted as well. Diagonalizing one random-hopping matrix of size 1500, which obeys the same local equation in the large-size limit, gives a gap of 0.634t at U = 3t, within the asserted tolerance of 0.06t.

## Numerical check

```python
"""
Half-filled Falicov-Kimball model, Bethe lattice with infinite coordination,
homogeneous phase.  Result under test: the local Green function G obeys
  t^4 G^3 - 2 w t^2 G^2 + (w^2 + t^2 - U^2/4) G - w = 0,
and a gap opens at U = 2t = D.
t: scaled hopping (bond amplitude t/sqrt(Z)), Z: coordination number,
U: interaction, D: half-bandwidth at U = 0, w: energy from the chemical
potential, x = w - t^2 G, A = -Im G / pi: spectral function per site.
Energies are in units of t unless another t is passed explicitly.
"""
import numpy as np

rng = np.random.default_rng(12345)


def cubic_roots(w, U, t=1.0):
    return np.roots([t**4, -2*w*t**2, w*w + t*t - U*U/4, -w])


def spectral(w, U, t=1.0):
    return max(0.0, -np.min(cubic_roots(w, U, t).imag)/np.pi)


def iterate_average(z, U, t=1.0, steps=3000):
    """Solve G = average of 1/(z - eps - t^2 G), eps = +-U/2, by iteration.

    Each step takes the mean of old and new G: near the band centre at
    small U the undamped map has slope close to -1 and keeps oscillating.
    """
    G = 1/z
    for _ in range(steps):
        new = 0.5/(z - U/2 - t*t*G) + 0.5/(z + U/2 - t*t*G)
        G = 0.5*(G + new)
    return G


def physical_root(z, U, t=1.0):
    roots = cubic_roots(z, U, t)
    good = [G for G in roots if (z - t*t*G).imag > 0]
    assert len(good) == 1
    return good[0]


def inner_edge(U, t=1.0):
    s = np.sqrt(1 + 2*U*U/t**2)
    return t*(s - 3)**1.5/np.sqrt(8*(s - 1))


def outer_edge(U, t=1.0):
    s = np.sqrt(1 + 2*U*U/t**2)
    return t*(s + 3)**1.5/np.sqrt(8*(s + 1))


def numerical_edge(empty, filled, U, t=1.0):
    """Bisect between an energy without and one with spectral weight."""
    assert spectral(empty, U, t) < 1e-5 < spectral(filled, U, t)
    for _ in range(60):
        middle = (empty + filled)/2
        if spectral(middle, U, t) > 1e-5:
            filled = middle
        else:
            empty = middle
    return (empty + filled)/2


def tree_green(z, U, Z, sites=6000, burn=20, sweeps=60):
    """Average G on a random Bethe tree of finite Z, by sampled recursion."""
    eps = np.where(np.arange(sites) % 2 == 0, U/2, -U/2)
    pool = 1/(z - eps)
    total = 0
    for sweep in range(sweeps):
        near = pool[rng.integers(sites, size=(sites, Z - 1))].sum(axis=1)
        extra = pool[rng.integers(sites, size=sites)]
        if sweep >= burn:
            total += np.mean(1/(z - eps - (near + extra)/Z))
        pool = 1/(z - eps - near/Z)
    return total/(sweeps - burn)


def dimer_correlation(Z, U=2.0, beta=2.0):
    """Thermal <s1 s2>, s = 2 n_f - 1, for two sites joined by one bond."""
    weight_sum = corr = 0.0
    for s1 in (-1, 1):
        for s2 in (-1, 1):
            hop = -1/np.sqrt(Z)
            levels = np.linalg.eigvalsh([[U*s1/2, hop], [hop, U*s2/2]])
            weight = np.exp(beta*U*(s1 + s2)/4)
            weight *= np.prod(1 + np.exp(-beta*levels))
            weight_sum += weight
            corr += weight*s1*s2
    return corr/weight_sum


def random_hopping_levels(U, N=1500):
    h = rng.normal(size=(N, N))
    H = (h + h.T)/np.sqrt(2*N)
    H[np.diag_indices(N)] += np.where(np.arange(N) % 2 == 0, U/2, -U/2)
    return np.linalg.eigvalsh(H)


print("All energies in units of t; G and A in units of 1/t")

# Cubic against direct iteration, also with t different from one
worst = 0.0
for t in (1.0, 0.7):
    for U in (0.5, 1.4, 2.0, 3.0):
        for w in (-1.3, 0.0, 0.2, 0.9, 2.5):
            z = w + 0.05j
            error = abs(iterate_average(z, U, t) - physical_root(z, U, t))
            worst = max(worst, error)
assert worst < 1e-8
print(f"Cubic vs iteration, largest difference: {worst:.1e}")

# Correlation of neighbouring f occupations falls as 1/Z
c100, c400 = dimer_correlation(100), dimer_correlation(400)
assert c100 < 0 and abs(c100/c400 - 4) < 0.3
print("Dimer f correlation at U=2, temperature 0.5:")
print(f"  Z=100: {c100:.6f}   Z=400: {c400:.6f}   ratio {c100/c400:.3f}")

# Finite-Z trees approach the cubic
print("Random trees at w=0.3i, |G(tree) - G(cubic)|:")
for U in (1.0, 3.0):
    exact = physical_root(0.3j, U)
    e8 = abs(tree_green(0.3j, U, 8) - exact)
    e200 = abs(tree_green(0.3j, U, 200) - exact)
    assert e200 < 0.003 and e200 < e8/3
    print(f"  U={U:.0f}: Im G(cubic)={exact.imag:.4f}, "
          f"Z=8: {e8:.4f}, Z=200: {e200:.4f}")

# Spectral function at w = 0, from iteration slightly off the real axis
print("Spectral function at w=0:")
for U in (0.0, 1.0, 1.9, 2.0, 2.1, 3.0):
    A0 = spectral(0.0, U)
    formula = np.sqrt(max(0.0, 1 - U*U/4))/np.pi
    assert abs(A0 - formula) < 1e-8
    if U != 2.0:
        A_iter = -iterate_average(1e-4j, U, steps=20000).imag/np.pi
        assert abs(A_iter - formula) < 2e-3
    print(f"  U={U:.1f}: A(0)={A0:.4f}")

# Critical interaction by bisection, and half-bandwidth at U = 0
for t in (0.7, 1.0):
    low, high = t, 3*t
    for _ in range(60):
        middle = (low + high)/2
        if spectral(0.0, middle, t) > 1e-7:
            low = middle
        else:
            high = middle
    U_critical = (low + high)/2
    D = numerical_edge(3*t, 0.5*t, 0.0, t)
    assert abs(U_critical/t - 2) < 1e-6 and abs(D/t - 2) < 1e-6
print(f"Half-bandwidth D at U=0: {D:.4f}")
print(f"Critical U: {U_critical:.4f} t = {U_critical/D:.4f} D")

# No gap anywhere inside the band below the transition
for U in (1.0, 1.9):
    grid = np.linspace(-0.99, 0.99, 401)*outer_edge(U)
    assert min(spectral(w, U) for w in grid) > 1e-3

# Band edges and gap
for U, t in ((1.0, 1.0), (3.0, 1.0), (2.0, 0.7)):
    edge = numerical_edge(U/2 + 3*t, U/2, U, t)
    assert abs(edge - outer_edge(U, t)) < 1e-7
assert abs(numerical_edge(0.0, 1.0, 2.0, 0.7) - inner_edge(2.0, 0.7)) < 1e-7
print("Gapped side, edges from the formulas, gap also by bisection:")
for U in (2.5, 3.0, 4.0):
    gap = 2*numerical_edge(0.0, U/2, U)
    assert abs(gap - 2*inner_edge(U)) < 1e-7
    print(f"  U={U:.1f}: s={np.sqrt(1 + 2*U*U):.4f}, "
          f"inner {inner_edge(U):.4f}, outer {outer_edge(U):.4f}, "
          f"gap {gap:.4f}")

# Behaviour at and just above the transition
w = 1e-6
A_cusp = spectral(w, 2.0)
A_law = np.sqrt(3)/(2*np.pi)*w**(1/3)
assert abs(A_cusp/A_law - 1) < 1e-3
print(f"U=2, w=1e-6: A={A_cusp:.6f}, cube-root law {A_law:.6f}")
gap_near = 2*numerical_edge(0.0, 1.0, 2.01)
gap_law = 4/(3*np.sqrt(3))*0.01**1.5
assert abs(gap_near/gap_law - 1) < 0.02
print(f"U=2.01: gap={gap_near:.4e}, 3/2-power law {gap_law:.4e}")

# Norm and second moment by midpoint quadrature
print("Quadrature of A: norm, second moment, expected 1+U^2/4:")
for U in (1.0, 2.0, 3.0):
    top = outer_edge(U)
    count = 4000
    h = 2*top/count
    grid = -top + (np.arange(count) + 0.5)*h
    values = np.array([spectral(w, U) for w in grid])
    norm, second = h*values.sum(), h*(grid**2*values).sum()
    assert abs(norm - 1) < 1e-3 and abs(second - 1 - U*U/4) < 3e-3
    print(f"  U={U:.0f}: {norm:.4f}, {second:.4f}, {1 + U*U/4:.4f}")

# Diagonalization of random-hopping matrices
levels = random_hopping_levels(1.0)
fraction = np.mean(np.abs(levels) < 0.5)
mid = -0.5 + (np.arange(400) + 0.5)/400
weight = np.mean([spectral(w, 1.0) for w in mid])
assert abs(fraction - weight) < 0.005
print(f"Matrices of size {len(levels)}:")
print(f"  U=1, weight in |w|<0.5: {fraction:.4f}, cubic {weight:.4f}")
levels = random_hopping_levels(3.0)
half = len(levels)//2
matrix_gap = levels[half] - levels[half - 1]
assert levels[half - 1] < 0 < levels[half]
assert abs(matrix_gap - 2*inner_edge(3.0)) < 0.06
assert abs(levels[-1] - outer_edge(3.0)) < 0.05
print(f"  U=3, gap: {matrix_gap:.3f}, formula {2*inner_edge(3.0):.3f}")
print(f"  U=3, top level: {levels[-1]:.3f}, formula {outer_edge(3.0):.3f}")

# Choice of the root at U = 3, in the gap and in the band
U, w = 3.0, 0.2
roots = cubic_roots(w, U)
assert np.max(np.abs(roots.imag)) < 1e-9
print("U=3, w=0.2 (gap): G, x, slope dw/dx of each root")
selected = []
for G in sorted(roots.real):
    x = w - G
    slope = 1 - (x*x + U*U/4)/(x*x - U*U/4)**2
    if slope > 0:
        selected.append(G)
    print(f"  G={G:.4f}, x={x:.4f}, slope={slope:.4f}")
assert len(selected) == 1
G_direct = iterate_average(w + 1e-4j, U)
assert abs(G_direct - selected[0]) < 1e-3
print(f"  iteration at w=0.2+0.0001i: Re G={G_direct.real:.4f}")
w = 1.0
print("U=3, w=1 (band): coefficients of G^3, G^2, G, 1 and roots")
print(f"  {1.0:.2f}, {-2*w:.2f}, {w*w + 1 - U*U/4:.2f}, {-w:.2f}")
roots = cubic_roots(w, U)
for G in roots:
    print(f"  G={G:.4f}, x={w - G:.4f}")
G_band = roots[np.argmin(roots.imag)]
G_direct = iterate_average(w + 1e-3j, U, steps=20000)
assert abs(G_direct - G_band) < 5e-3
print(f"  physical G={G_band:.4f}, A={-G_band.imag/np.pi:.4f}")

print("success")
```

Printed output:

```
All energies in units of t; G and A in units of 1/t
Cubic vs iteration, largest difference: 1.2e-15
Dimer f correlation at U=2, temperature 0.5:
  Z=100: -0.001701   Z=400: -0.000427   ratio 3.988
Random trees at w=0.3i, |G(tree) - G(cubic)|:
  U=1: Im G(cubic)=-0.7680, Z=8: 0.0170, Z=200: 0.0006
  U=3: Im G(cubic)=-0.2000, Z=8: 0.0107, Z=200: 0.0005
Spectral function at w=0:
  U=0.0: A(0)=0.3183
  U=1.0: A(0)=0.2757
  U=1.9: A(0)=0.0994
  U=2.0: A(0)=0.0000
  U=2.1: A(0)=0.0000
  U=3.0: A(0)=0.0000
Half-bandwidth D at U=0: 2.0000
Critical U: 2.0000 t = 1.0000 D
Gapped side, edges from the formulas, gap also by bisection:
  U=2.5: s=3.6742, inner 0.1197, outer 2.8197, gap 0.2394
  U=3.0: s=4.3589, inner 0.3056, outer 3.0489, gap 0.6112
  U=4.0: s=5.7446, inner 0.7380, outer 3.5203, gap 1.4760
U=2, w=1e-6: A=0.002757, cube-root law 0.002757
U=2.01: gap=7.6757e-04, 3/2-power law 7.6980e-04
Quadrature of A: norm, second moment, expected 1+U^2/4:
  U=1: 1.0000, 1.2500, 1.2500
  U=2: 1.0000, 2.0000, 2.0000
  U=3: 1.0000, 3.2500, 3.2500
Matrices of size 1500:
  U=1, weight in |w|<0.5: 0.2747, cubic 0.2753
  U=3, gap: 0.634, formula 0.611
  U=3, top level: 3.034, formula 3.049
U=3, w=0.2 (gap): G, x, slope dw/dx of each root
  G=-0.8000, x=1.0000, slope=-1.0800
  G=-0.1810, x=0.3810, slope=0.4594
  G=1.3810, x=-1.1810, slope=-3.9838
  iteration at w=0.2+0.0001i: Re G=-0.1810
U=3, w=1 (band): coefficients of G^3, G^2, G, 1 and roots
  1.00, -2.00, -0.25, -1.00
  G=2.2981+0.0000j, x=-1.2981+0.0000j
  G=-0.1491+0.6426j, x=1.1491-0.6426j
  G=-0.1491-0.6426j, x=1.1491+0.6426j
  physical G=-0.1491-0.6426j, A=0.2045
success
```
